\section*{Alumina blocking layer at equal equivalent thickness: threshold shift and field}

\section*{Question}

I am stuck on an exercise about a charge-trap memory cell. From bottom to top the cell is silicon, a tunnel oxide, a silicon nitride layer that holds trapped electrons, a blocking layer of SiO$_2$, and a metal gate. The blocking SiO$_2$ (relative permittivity 3.9) is replaced by alumina (relative permittivity 9) of equal equivalent oxide thickness. I have to show that the threshold shift caused by the charge beneath the blocking layer is unchanged, while the field in the blocking layer falls by 57 percent.

The two claims seem to pull against each other. If the field falls by more than half, why does the trapped charge not lose part of its hold on the threshold? And the field depends on the charge in the silicon, which depends on the band bending, which depends on the gate voltage. How do I know that none of this moves when I change the insulator? Does it matter whether the cell is being programmed or erased?

\section*{Answer}

Both claims follow from one observation: the gate voltage sees the blocking layer through the ratio of its thickness to its permittivity, whereas the field in the layer depends on the permittivity alone once the displacement is known. The comparison needs some things held fixed: the gate voltage, the trapped charge and its position, and the flat-band voltage $V_{FB}$ of the neutral cell. The stack is taken as planar, with no charge inside the blocking layer or at its faces.

\subsection*{Displacement through the stack}

Let $x$ run from the silicon surface ($x=0$) to the gate ($x=T$), and let $\phi$ be the potential measured from the silicon bulk. I define
\begin{equation}
F=\frac{d\phi}{dx},\qquad D=\varepsilon F ,
\end{equation}
so that $F$ is positive when the field points from gate to silicon, as in programming. This is minus the usual $x$ component of the field, so Gauss's law reads $dD/dx=-\rho$. Trapped electrons of volume density $n(x)$ have $\rho=-qn$ with $q>0$, hence
\begin{equation}
\frac{dD}{dx}=q\,n(x),\qquad D(x)=D_s+q\int_0^x n(x')\,dx' ,
\end{equation}
where $D_s$ is the displacement at the silicon surface. Above the nitride all the electrons have been passed. With $N$ their number per area,
\begin{equation}
D_b=D_s+qN .
\label{eq:db}
\end{equation}
This value is constant through the blocking layer.

\subsection*{The gate-voltage equation}

The gate voltage beyond flat band is shared between the band bending $\psi_s$ in the silicon and the drop across the insulators:
\begin{equation}
V_G-V_{FB}=\psi_s+\int_0^T\frac{D(x)}{\varepsilon(x)}\,dx .
\end{equation}
Insert $D(x)$. The part with $D_s$ gives $D_sS$, where
\begin{equation}
S=\frac{t_t}{\varepsilon_t}+\frac{t_n}{\varepsilon_n}+\frac{t_b}{\varepsilon_b}
\end{equation}
and the subscripts $t,n,b$ stand for tunnel oxide, nitride and blocking layer. In the part with the trapped charge, exchange the order of integration. The region $0<x'<x<T$ is the same either way:
\begin{equation}
q\int_0^T\frac{dx}{\varepsilon(x)}\int_0^x n(x')\,dx'
=q\int_0^T n(x')\left[\int_{x'}^T\frac{dx}{\varepsilon(x)}\right]dx' .
\end{equation}
The bracket is the thickness over permittivity between an electron and the gate. For an electron at height $y$ above the lower face of the nitride it equals $(t_n-y)/\varepsilon_n+t_b/\varepsilon_b$. This is linear in $y$, so averaging over the electrons replaces $y$ by its mean $\bar y$. The result is
\begin{equation}
V_G-V_{FB}=\psi_s+D_sS+qNM,\qquad
M=\frac{t_b}{\varepsilon_b}+\frac{t_n-\bar y}{\varepsilon_n}.
\label{eq:gate}
\end{equation}

\subsection*{The threshold shift}

Define threshold by a fixed band bending, $\psi_s=2\phi_F$, with $\phi_F$ the Fermi potential of the silicon. The silicon then carries the same charge whether or not electrons are trapped above it, so $D_s$ has the same value in both states. Subtracting equation~\eqref{eq:gate} for the neutral cell from that for the charged cell removes $V_{FB}$, $\psi_s$ and $D_sS$:
\begin{equation}
\Delta V_T=qNM=qN\left[\frac{t_b}{\varepsilon_b}+\frac{t_n-\bar y}{\varepsilon_n}\right].
\label{eq:shift}
\end{equation}
Equal equivalent thickness means
\begin{equation}
\frac{t_{\mathrm{Al}}}{9}=\frac{t_{\mathrm{ox}}}{3.9},
\end{equation}
so $t_b/\varepsilon_b$ is the same for both materials and $\Delta V_T$ is unchanged. The distribution of the charge within the nitride does not matter to this conclusion, because $\bar y$ is the same in both cells.

This answers your first worry. The shift is the extra gate voltage that brings the silicon back to threshold. That voltage is a field times a distance, and in alumina the lower field acts over a proportionally greater distance.

\subsection*{The blocking field}

Now hold $V_G$ fixed at any value. Equation~\eqref{eq:gate} has two unknowns, $\psi_s$ and $D_s$, so the silicon must supply a second relation. In the silicon $\varepsilon_s\phi''=-\rho(\phi)$. Multiply by $\phi'$ and integrate from the bulk, where $\phi$ and $\phi'$ vanish, to the surface:
\begin{equation}
\frac{D_s^2}{2\varepsilon_s}=-\int_0^{\psi_s}\rho(\phi)\,d\phi .
\label{eq:first}
\end{equation}
For Boltzmann carriers with bulk densities $p_0$ and $n_0$ and thermal voltage $v=kT/q$,
\begin{equation}
\rho=q\left[p_0\left(e^{-\phi/v}-1\right)-n_0\left(e^{\phi/v}-1\right)\right],
\end{equation}
and with $u=\psi_s/v$ the integral gives
\begin{equation}
\frac{D_s^2}{2\varepsilon_s}=qv\left[p_0(e^{-u}+u-1)+n_0(e^{u}-u-1)\right].
\end{equation}
$D_s$ takes the sign of $\psi_s$.

Two features matter. First, the relation contains nothing about the insulators. Second, $-\rho$ has the sign of $\phi$, so $D_s$ rises steadily with $\psi_s$. The right side of equation~\eqref{eq:gate} therefore rises with $\psi_s$ too, and there is one solution for each $V_G$. The change of material leaves $S$ and $M$ as they were, so this solution, with its $\psi_s$ and $D_s$, is unchanged. By equation~\eqref{eq:db}, $D_b$ is unchanged as well. Since $F_b=D_b/\varepsilon_b$,
\begin{equation}
\frac{F_{\mathrm{Al}}}{F_{\mathrm{ox}}}=\frac{3.9}{9}=0.433 ,
\end{equation}
a fall of 56.7 percent. The argument did not use the sign of $V_G$, so it covers programming and erasing alike. The one exception is the gate voltage at which $D_b=0$: there the field vanishes in both materials and no ratio can be formed. The voltage across the layer, $F_bt_b=D_bt_b/\varepsilon_b$, stays the same.

For another permittivity $\varepsilon_r$ the fall is $1-3.9/\varepsilon_r$. It vanishes for $\varepsilon_r=3.9$, as it must, and a larger $\varepsilon_r$ is paid for with a physically thicker layer.

\subsection*{Numbers for a cell}

Take a 4 nm tunnel oxide, 6 nm of nitride with relative permittivity 7.5, and 7 nm of blocking SiO$_2$. The equivalent alumina layer is $7\times9/3.9=16.15$ nm thick. Either stack has an equivalent oxide thickness of
\begin{equation}
4+6\times\frac{3.9}{7.5}+7=14.12\ \mathrm{nm}.
\end{equation}
The nitride holds $6\times10^{12}$ electrons/cm$^2$, spread uniformly, so $\bar y=3$ nm and $qN=0.961\ \mu$C/cm$^2$. The silicon is p-type with $10^{17}$ acceptors/cm$^3$ at 300 K, and $V_{FB}=-0.4$ V.

Dividing the charge by the vacuum permittivity gives $qN/\varepsilon_0=1.086$ V/nm. Equation~\eqref{eq:shift} becomes
\begin{equation}
\Delta V_T=1.086\left(\frac{7}{3.9}+\frac{3}{7.5}\right)\mathrm{V}
=1.086\times2.195\ \mathrm{V}=2.38\ \mathrm{V}.
\end{equation}
For alumina the first term is $16.15/9$, which is again 1.795. A numerical solution of the nonlinear Poisson equation through silicon and stack, with threshold found from the surface potential, gives 2.383 V for both cells. If the same charge is crowded towards the tunnel oxide, with $\bar y=1.69$ nm, the shift rises to 2.57 V, again for both.

For the fields, solve equation~\eqref{eq:gate} for $D_s$ and divide by the permittivity of the tunnel oxide. At the end of programming, with $V_G=13$ V, the band bending is 1.062 V, and
\begin{equation}
F_t=\frac{13+0.4-1.062-2.383}{14.12}\ \frac{\mathrm{V}}{\mathrm{nm}}
=7.05\ \mathrm{MV/cm}.
\end{equation}
The trapped charge adds $qN/\varepsilon_{\mathrm{ox}}=2.78$ MV/cm on the way up, so blocking SiO$_2$ carries 9.83 MV/cm. Alumina carries $0.433\times9.83=4.26$ MV/cm. The voltage across the layer is 6.88 V in both cases.

With $V_G=-12$ V the field is reversed:

\begin{center}
\begin{tabular}{lccc}
 & tunnel oxide & SiO$_2$ block & alumina block\\
 & (MV/cm) & (MV/cm) & (MV/cm)\\
\hline
program end & $7.05$ & $9.83$ & $4.26$\\
erase start & $-9.73$ & $-6.95$ & $-3.01$\\
erase end & $-8.05$ & $-8.05$ & $-3.49$
\end{tabular}
\end{center}

Here ``erase end'' means that the nitride is neutral. The trapped electrons reduce the size of the blocking field at the start of erasing, and the field grows as they leave. In each row the last two columns have the ratio 0.433.

\subsection*{Why the lower field is useful}

Late in the erase pulse, electrons can tunnel from the gate through the blocking layer and replace those being removed. When the voltage across the layer exceeds the barrier height $\Phi/q$, the barrier is a triangle of length $\Phi/(qF)$, with $F$ now the size of the field. The semiclassical tunnelling probability is $e^{-B}$, where
\begin{equation}
B=\frac{2}{\hbar}\int_0^{\Phi/(qF)}\!\!\sqrt{2m(\Phi-qFx)}\,dx
=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3\hbar qF}.
\end{equation}
Rough barriers for a mid-gap metal gate are 3.7 eV to SiO$_2$ and 3.2 eV to alumina, with rough tunnelling masses of 0.4 and 0.3 electron masses. At the end of erasing, $B=38$ for SiO$_2$ and 61 for alumina. Alumina has the lower barrier and the lighter mass, both of which favour tunnelling, but the fall in field outweighs them. The exponent must still be turned into a rate. With the usual Fowler--Nordheim prefactor, $B=38$ corresponds to a current of order $10^{-9}$ A/cm$^2$, which would need minutes to replace the stored charge. This time is sensitive to the rough inputs: a barrier lower by 0.2 eV and a mass lower by 0.05 electron masses shorten it to about 2 s, and the image force, left out here, can take off another factor of about ten. Even so, tunnelling from the gate through the triangular barrier is negligible during an erase pulse of about a millisecond with either material. The advantage of alumina can matter when the gate barrier is lower and the erase field stronger. With both barriers lower by 0.6 eV, the same estimate gives about 50 ms for SiO$_2$ at the present erase field, long compared with the pulse for these central values only: the image force brings it to about 4 ms, and a barrier lower by a further 0.2 eV with a mass lower by 0.05 electron masses brings it to about 0.5 ms, or 0.05 ms with the image force. If the field is also raised to 10 MV/cm in SiO$_2$ (4.33 MV/cm in alumina), it gives about 0.1 ms for SiO$_2$ and more than a minute for alumina (about 0.01 ms and 14 s with the image force; the alumina time falls below 0.1 s if its barrier and mass are lowered by 0.2 eV and 0.05 electron masses). This last case shows the trend and is not a safe operating point for this cell: 10 MV/cm is about the breakdown strength of SiO$_2$, and at the same gate voltage the tunnel oxide would carry 11.7 MV/cm at the start of erasing. This estimate leaves out tunnelling by way of defects in the layer.

\subsection*{Where the result stops}

\textbf{Charge inside the blocking layer.} An electron at height $z$ above the lower face of this layer has $(t_b-z)/\varepsilon_b$ between it and the gate. Equal $t_b/\varepsilon_b$ no longer makes this equal, because $z/\varepsilon_b$ differs. For $10^{12}$ electrons/cm$^2$ spread over the lowest 2 nm (mean $z=1$ nm), the shift is 0.278 V with SiO$_2$ and 0.305 V with alumina. The word ``beneath'' in your exercise is needed. Fixed charge of this size in alumina moves the neutral threshold by that 0.305 V, but the further shift due to the nitride charge stays at 2.38 V, since the contributions add.

\textbf{Equal physical thickness.} With 7 nm of alumina, $t_b/\varepsilon_b$ is smaller. The shift drops to 1.28 V, and the field at the end of erasing falls by 39.8 percent. The equivalent thickness is now $4+3.12+3.03=10.15$ nm, so the same gate voltage drives a displacement larger by about $14.12/10.15=1.39$. The field ratio is then about $0.433\times1.39=0.60$.

\textbf{Wrong permittivity.} If the 16.15 nm film turns out to have permittivity 8, its equivalent thickness is no longer 7 nm, and the shift becomes 2.63 V, about 10 percent above the intended value.

\subsection*{How this compares with real cells}

The thicknesses, charge and voltages above are chosen for illustration and do not describe a particular device. Real cells depart from the model in several ways.

\emph{Edges.} Short gates break the planar assumption. I estimated this with a two-dimensional solution for an isolated gate 40 nm long and 30 nm high, with SiO$_2$ beside it and the silicon surface treated as a grounded plane. Under the gate centre the field fall is about 54 percent instead of 56.7, evaluated for the neutral cell at the gate side of the layer. The shifts are 2.33 V with SiO$_2$ and 2.37 V with alumina, so they are no longer equal, though they differ by only 0.04 V. The thinner SiO$_2$ stack departs further from the planar 2.38 V. That is possible because the shift is a quotient, the effect of the charge on the silicon divided by that of the gate, and the edges alter both. These numbers belong to this geometry. The fall is 55.7 percent with vacuum beside the stack and 52.5 percent with nitride. Averaged over the gate length rather than read at the centre, the shifts are 2.17 and 2.27 V. The grounded plane is also crude at threshold, where the silicon is depleted to about 100 nm: treating that depth as a dielectric gives centre shifts of about 2.28 and 2.34 V with grounded source and drain at the gate edges, and about 1.8 and 1.9 V without them.

\emph{Charge loss.} The comparison assumes equal trapped charge, which is not the same as equal programming pulses. Consider a trap 1.5 eV deep in the nitride, right at the blocking layer, at the end of programming. With rough barriers of 2.6 eV for SiO$_2$ and 2.1 eV for alumina, and a rough attempt rate of $10^{13}$ per second, the escape time is of order $10^{-5}$ s through SiO$_2$ and a few times $10^{-2}$ s through alumina. These times are very sensitive to the rough inputs: changing the barriers by 0.2 eV and the masses by 0.05 electron masses, both in the same direction, moves the SiO$_2$ time by a factor of about 30 and the alumina time by a factor of several hundred. With the central values, a pulse that holds this field for much longer than 10 microseconds would empty such traps in the SiO$_2$ cell. The programming current cannot keep them filled: with a rough barrier of 3.15 eV and a mass of 0.4 electron masses, the tunnel oxide at 7.05 MV/cm passes of order $10^{-6}$ A/cm$^2$, fewer than $10^{8}$ electrons/cm$^2$ in 10 microseconds, and storing the full charge at 13 V takes a few tenths of a second, longer for a heavier mass. The two cells may then need different pulses to reach the same trapped charge.

\emph{Breakdown.} Taking rough strengths of 10 MV/cm for SiO$_2$ and 7 MV/cm for alumina, the programming fields are 0.98 and 0.61 of the limit. The margin of the blocking layer improves, but by less than the field alone suggests, because alumina is the weaker material. The tunnel oxide gains nothing: at the start of erasing it carries 9.73 MV/cm in both cells, 0.97 of the same rough limit for SiO$_2$.

\emph{Silicon.} At the end of programming the electron layer is dense and thin. Degeneracy adds about 0.06 V of band bending. The confinement energy, estimated for a triangular well with half the surface field, is about 0.19 eV, or 1.4 percent of the gate drive when read as a voltage. The half-field well is a rough guide: a self-consistent quantum treatment of the electron layer puts the lowest level near 0.27 eV and the total extra band bending near 0.25 V, which lowers the tunnel-oxide field by about 2.5 percent. Such corrections change the absolute fields slightly. They do not change the ratio, because the argument needs just one rising relation between $D_s$ and $\psi_s$, shared by the two cells. Heating to 358 K at fixed $V_{FB}$ lowers the neutral threshold by 0.10 V if the band gap of silicon is held at 1.12 eV, and by about 0.13 V when its narrowing is included. Either way both claims stay intact.

Most of the values quoted here are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
tunnel oxide, nitride total: 10.0 nm
blocking SiO2 thickness: 7.00 nm
blocking alumina thickness: 16.15 nm
stack equivalent oxide thickness: 14.12 nm
trapped charge: 0.9613 uC/cm2
Fermi potential: 0.4167 V
neutral threshold: 1.113 V
threshold shift, SiO2 block: 2.3830 V
threshold shift, alumina block: 2.3830 V
threshold shift, formula: 2.3830 V
skewed charge: mean depth in nitride: 1.69 nm
skewed charge: shift, either block: 2.5732 V
threshold change on halving silicon nodes: 0.0461 mV
program end: gate 13 V, band bending 1.062 V
  tunnel-oxide field: 7.05 MV/cm
  blocking field, SiO2: 9.83 MV/cm
  blocking field, alumina: 4.26 MV/cm
erase start: gate -12 V, band bending -0.245 V
  tunnel-oxide field: -9.73 MV/cm
  blocking field, SiO2: -6.95 MV/cm
  blocking field, alumina: -3.01 MV/cm
erase end: gate -12 V, band bending -0.235 V
  tunnel-oxide field: -8.05 MV/cm
  blocking field, SiO2: -8.05 MV/cm
  blocking field, alumina: -3.49 MV/cm
fall of blocking field: 56.67 percent
voltage across either block, program end: 6.88 V
neutral threshold change, 300 to 358 K: -0.102 V
1e12 electrons/cm2 in lowest 2 nm of block:
  shift, SiO2: 0.278 V
  shift, alumina: 0.305 V
  alumina gate-side field change, erase end: 0.108 MV/cm
7 nm alumina instead: shift: 1.279 V
7 nm alumina instead: field fall, erase end: 39.8 percent
alumina permittivity 8, same thickness: shift: 2.627 V
40 nm gate: shift at centre, SiO2: 2.328 V
40 nm gate: shift at centre, alumina: 2.366 V
40 nm gate: neutral-cell field fall at centre: 54.0 percent
40 nm gate: largest shift change on mesh halving: 1.01 mV
40 nm gate: field-fall change on mesh halving: 0.01 percentage points
SiO2: barriers gate 3.7, trap 2.6 eV; mass 0.4
  gate-injection exponent, erase end: 38.2 (no unit)
  interface-trap escape time, program end: 1e-05 s
  program field / rough strength 10 MV/cm: 0.98
alumina: barriers gate 3.2, trap 2.1 eV; mass 0.3
  gate-injection exponent, erase end: 61.4 (no unit)
  interface-trap escape time, program end: 4e-02 s
  program field / rough strength 7 MV/cm: 0.61
extra band bending from degeneracy: 0.057 V
confinement energy in silicon: 0.194 eV
confinement energy / gate drive: 1.4 percent
\end{verbatim}
